\section*{Inverse-Volume Energy Error of a Yukawa-Screened Periodic Charge, part 2}

A charged defect in a model of heavily n-doped SiC is repeated periodically in cubic cells of side $L$ and volume $\Omega=L^3$, and free carriers screen it. The problem is the size error $\Delta E$: the energy calculated from a reciprocal-space sum without its $\mathbf G=0$ term, minus the energy of the isolated defect.

The defect has charge $Ze$. The lattice vectors are $\mathbf R$, with $R=|\mathbf R|$, and the reciprocal vectors are $\mathbf G$. Potentials $\phi$ are potential energies of a positive elementary test charge, so they carry units of energy. The isolated point charge has the Yukawa potential $ZCe^{-\kappa r}/r$, with Fourier transform $4\pi ZC/(k^2+\kappa^2)$. Here $C=e^2/(4\pi\varepsilon_0\varepsilon_r)$, $\varepsilon_r$ is the dielectric constant of the host without free carriers, and $\kappa$ is the inverse screening length. For linear response the energy is $\frac12Z\phi$, with $\phi$ taken at the charge. A Gaussian charge of width $s$ has density $Z(2\pi s^2)^{-3/2}e^{-r^2/2s^2}$.

Dropping $\mathbf G=0$ makes the cell average of the potential zero. The resulting error for a point charge is
\begin{equation}
\Delta E=-\frac{2\pi Z^2C}{\kappa^2\Omega}
+\frac{Z^2C}{2}\sum_{\mathbf R\ne0}\frac{e^{-\kappa R}}R .
\label{again}
\end{equation}
The first part is the missing $\mathbf G=0$ term. The second is the interaction with the periodic images. For $\kappa L\gg1$ the images are exponentially small and the error falls as $1/\Omega$. As $\kappa L\to0$ the error tends instead to $-\alpha Z^2C/(2L)$, where $\alpha=2.8373$ is the Madelung constant of a point charge in a uniform background on the simple cubic lattice.

What follows expresses the first part of \eqref{again} through the properties of the carriers and finds where linear screening ceases to be adequate.

\subsection{The error in terms of carriers}

Let electrons of mean density $n$ screen the defect, and let $\mu(n)$ be their Fermi level, measured from the local band edge. In the local (Thomas--Fermi) approximation, $\mu(n+\delta n)-\phi$ is the same everywhere, because an electron has potential energy $-\phi$. For an isolated defect $\delta n$ and $\phi$ vanish far away. To first order this gives $\delta n=n'\phi$, with $n'=dn/d\mu$. Poisson's equation then reads
\begin{equation}
-\nabla^2\phi=4\pi C\,[Z\delta(\mathbf r)-n'\phi],
\qquad\text{so}\qquad \kappa^2=4\pi C\,n' .
\label{kappa}
\end{equation}
Its solution is the Yukawa potential, as the transform $4\pi ZC/(k^2+\kappa^2)$ shows. The screening cloud contains $n'\int\phi\,d^3r=n'\,4\pi ZC/\kappa^2=Z$ electrons. Substituting $\kappa^2$ in the first part of \eqref{again} gives
\begin{equation}
\Delta E_0=-\frac{Z^2}{2\Omega\,n'} .
\label{comp}
\end{equation}
The dielectric constant has cancelled. Two limits follow. For a dilute classical gas $n\propto e^{\mu/kT}$, so $n'=n/kT$ and $\Delta E_0=-Z^2kT/(2N)$, where $N=n\Omega$ is the number of carriers per cell. For a cold degenerate gas with $n\propto\mu^{3/2}$, $n'=3n/(2E_F)$ and $\Delta E_0=-Z^2E_F/(3N)$.

Dropping $\mathbf G=0$ also has a direct meaning for the carriers. Suppose that their number in the cell is fixed and that a uniform background $-Z/\Omega$ keeps the cell neutral. With the average potential set to zero, let the overall Fermi level change by $\nu$. Then $\delta n=n'(\phi+\nu)$, and $\int\delta n\,d^3r=0$ requires $\nu=0$. Poisson's equation becomes
\begin{equation}
(-\nabla^2+\kappa^2)\phi=4\pi C\left[Z\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)
-\frac Z\Omega\right],
\end{equation}
whose solution is the reciprocal sum without $\mathbf G=0$. The cloud is taken from the rest of the cell, where the density falls to $n-Z/\Omega$ and the local Fermi level falls by $Z/(\Omega n')$.

The energy here is a free energy: the carrier contribution $\frac12\int\delta n^2/n'$ plus the electrostatic energy. Since $\delta n=n'\phi$, the sum is $\frac12\int\delta n\,\phi+\frac12\int(\rho_{\rm ext}-\delta n)\phi=\frac12\int\rho_{\rm ext}\phi$. The background part vanishes with the average of $\phi$, which leaves $\frac12Z\phi$ at the defect. The isolated reference is an open system whose carrier reservoir has a fixed Fermi level.

\subsection{Numbers for the SiC model}

The parameters are rough, round values for heavily n-doped SiC: $n=10^{20}$ cm$^{-3}=0.1$ nm$^{-3}$, $\varepsilon_r=10$, three conduction valleys with a density-of-states mass of $0.4$ free-electron masses each, $T=300$ K and $Z=1$. Thus $C=0.144$ eV nm.

With $b=\hbar^2/2m$ and $g_v=3$ valleys, the density of states including spin is $D(E)=g_v\sqrt E/(2\pi^2b^{3/2})$. The Fermi function $F(E)=[1+e^{(E-\mu)/kT}]^{-1}$ gives
\begin{equation}
n=\int_0^\infty D\,F\,dE,\qquad
n'=\int_0^\infty D\left(-\frac{\partial F}{\partial E}\right)dE .
\end{equation}
Solving the first equation numerically gives $\mu=0.088$ eV, and the second then gives $n'=1.4673$ eV$^{-1}$nm$^{-3}$. Hence
\begin{equation}
\kappa=\sqrt{4\pi(0.144)(1.467)}\ {\rm nm}^{-1}=1.63\ {\rm nm}^{-1},
\end{equation}
a screening length of 0.61 nm. For $L=4$ nm the missing term is
\begin{equation}
\Delta E_0=-\frac{1}{2(64)(1.4673)}\ {\rm eV}=-5.32\ {\rm meV}.
\end{equation}
Direct summation over lattice vectors gives the image energies in the table, which holds density and temperature fixed. Energies are in meV.

\begin{center}
\begin{tabular}{rrrrrr}
$L$/nm & $N$ & $\kappa L$ & images & $\Delta E_0$ & sum\\ \hline
2 & 0.8 & 3.3 & 12.5 & $-42.6$ & $-30.1$\\
3 & 2.7 & 4.9 & 1.32 & $-12.6$ & $-11.3$\\
4 & 6.4 & 6.5 & 0.18 & $-5.32$ & $-5.15$\\
5 & 12.5 & 8.1 & 0.026 & $-2.73$ & $-2.70$\\
6 & 21.6 & 9.8 & 0.004 & $-1.58$ & $-1.57$
\end{tabular}
\end{center}

At 2 nm the images still offset 29\% of the missing term, and the cell holds less than one carrier, too few to form the screening cloud, so this row only illustrates the formula. From 4 nm upward the sum follows the inverse-volume law closely. The unscreened Madelung formula $-\alpha Z^2C/(2L)$, with $\alpha=2.837$, would give $-51$ meV at 4 nm. In this model, correcting with that formula would remove about ten times the actual error.

\subsection{Beyond linear screening}

At one screening length from the defect the linear cloud has density $Z\kappa^3e^{-1}/(4\pi)$, which is 1.27 times the mean density. The assumption $\delta n\ll n$ therefore fails near the defect. This changes the isolated energy, but it also changes the size error.

Consider a cell large enough that neighbouring clouds do not overlap. With $N$ carriers fixed, the far region has density $\bar n=n-Z/\Omega$. Let $f_0(n)$ be the free-energy density of the uniform gas, so that $f_0'=\mu$. Let $W(n)$ be the free energy of inserting an isolated defect into an open gas of density $n$, with electrons exchanged at Fermi level $\mu(n)$. Build the cell from a uniform gas with $N-Z$ carriers and then insert the defect together with its $Z$ electrons. The free-energy change relative to the defect-free cell is
\begin{align}
\Delta F&=\Omega f_0(\bar n)-\Omega f_0(n)+W(\bar n)+Z\mu(\bar n)\notag\\
&=\left[-Z\mu+\frac{Z^2}{2\Omega n'}\right]
+\left[W-\frac Z\Omega\frac{dW}{dn}\right]
+\left[Z\mu-\frac{Z^2}{\Omega n'}\right]+O(\Omega^{-2})\notag\\
&=W(n)-\frac{Z^2}{2\Omega n'}-\frac Z\Omega\frac{dW}{dn}+O(\Omega^{-2}).
\label{thermo}
\end{align}
The second line uses $d\mu/dn=1/n'$, and all functions there are taken at $n$. The first correction is \eqref{comp}. The second appears because the defect sits in a slightly thinned gas. In linear screening the part of $W$ that depends on density is
\begin{equation}
\frac{Z^2C}2\lim_{r\to0}\frac{e^{-\kappa r}-1}{r}=-\frac{Z^2C\kappa}2 ,
\end{equation}
so the extra size error is
\begin{equation}
\Delta E_3=+\frac{Z^3C}{2\Omega}\frac{d\kappa}{dn}.
\label{cubic}
\end{equation}
It is cubic in $Z$ and thus lies beyond the linear theory, but it has the same dependence on volume.

The next term of the free-energy expansion leads to the same expression. That term is $\frac16\mu''\int\delta n^3$, with $\mu''=d^2\mu/dn^2$. The linear density makes the quadratic free energy stationary, so to order $Z^3$ it may be inserted unchanged: $\delta n=y-Z/\Omega$ with $y=Z\kappa^2e^{-\kappa r}/(4\pi r)$. The part of the integral of order $1/\Omega$ is $-3(Z/\Omega)\int y^2$, where
\begin{equation}
\int y^2\,d^3r=\frac{Z^2\kappa^4}{4\pi}\int_0^\infty e^{-2\kappa r}dr
=\frac{Z^2\kappa^3}{8\pi}.
\end{equation}
Thus $\Delta E_3=-Z^3\mu''\kappa^3/(16\pi\Omega)$. From $\kappa^2=4\pi C/\mu'$, with $\mu'=1/n'$, one has $\mu''=-2(\mu'/\kappa)\,d\kappa/dn$. Inserting this and $\mu'\kappa^2=4\pi C$ reproduces \eqref{cubic}. The integral of $y^3$ diverges for a point charge, but a defect of finite width makes it finite, and it belongs to the isolated energy.

Differentiating $\kappa$ numerically with respect to density gives $\Delta E_3=+4.1$ meV for $Z=1$ and $L=4$ nm. The estimate of the total error changes from $-5.1$ to $-1.1$ meV. For a negative defect, $Z=-1$, in the same n-type gas the cubic term changes sign and the estimate is $-9.2$ meV. Since the first correction beyond linear response is nearly as large as the linear term, neither total is a reliable prediction. Solving the full nonlinear local equation for a Gaussian defect of width 0.05 nm in a spherical cell of equal volume gives a $1/\Omega$ term at 4 nm of $-3.5$ meV for $Z=1$ and $-8.8$ meV for $Z=-1$ (for width 0.1 nm, $-3.7$ and $-8.7$ meV), so for the positive defect higher orders undo about half of the cubic term. Equation \eqref{thermo} shows that within the local model the leading error remains of order $1/\Omega$, with a coefficient that requires the full nonlinear $W$.

\subsection{Wavevector dependence and exchange}

The Yukawa law gives the carriers the same response at every wavevector. For free electrons, static perturbation theory gives the response
\begin{align}
\chi(q)&=2g_v\int\frac{d^3k}{(2\pi)^3}\,
\frac{2F_k}{b(q^2+2\mathbf k\cdot\mathbf q)}\notag\\
&=\frac{g_v}{2\pi^2bq}\int_0^\infty kF_k
\ln\left|\frac{q+2k}{q-2k}\right|dk ,
\end{align}
with principal values understood. This is the thermal Lindhard response. As $q\to0$ the logarithm tends to $q/k$ and $\chi\to n'$. The screened potential is $4\pi ZC/[q^2+4\pi C\chi(q)]$, so its value at $q=0$ and the term \eqref{comp} are unchanged. The images do change. They are found by subtracting the isolated integral over $\mathbf q$ from the full lattice sum, here for a Gaussian charge of width 0.1 nm. At 4 nm both laws give 0.18 meV. At 6 nm the Lindhard response gives 0.0065 meV and Yukawa 0.0043 meV. Both are small beside $\Delta E_0=-1.58$ meV. The agreement at 4 nm is accidental: the Lindhard images carry Friedel oscillations and change sign with $L$, giving $-0.032$ meV at 5 nm, where Yukawa gives $+0.027$ meV. Temperature damps these oscillations. At 77 K the Lindhard images are $0.38$, $-0.24$ and $-0.08$ meV at 4, 5 and 8 nm, roughly a tenth of $\Delta E_0$ in each cell. The cubic term changes as well. Here $\kappa=1.63$ nm$^{-1}$ exceeds the zero-temperature Fermi wavevector, about 1.0 nm$^{-1}$, so near the defect the carriers cannot follow the potential as closely as the local approximation assumes. Evaluating the density-dependent part of $W$ with the Lindhard response lowers $\Delta E_3$ for a point charge at 4 nm from 4.1 to 2.8 meV.

Exchange alters the compressibility. An electron at the Fermi wavevector $k_F$ of one valley has exchange energy $-\int_{k<k_F}4\pi C|\mathbf k-\mathbf k_F|^{-2}d^3k/(2\pi)^3$. In spherical coordinates centred on $\mathbf k_F$, the squared distance cancels and the integral of the chord length $2k_F\cos\theta$ over directions is $2\pi k_F$. Hence
\begin{equation}
\mu_x=-\frac{Ck_F}{\pi},\qquad k_F=\left(\frac{3\pi^2n}{g_v}\right)^{1/3}.
\end{equation}
As $\mu_x\propto n^{1/3}$, it adds $\mu_x/(3n)$ to $1/n'$. This lowers the magnitude of $\Delta E_0$ by about 22\%. The estimate uses zero-temperature, unscreened exchange with the 300 K value of $n'$, and it leaves out correlation. With thermal occupations the first-order shift is $\mu_x=-(C/\pi)\int_0^\infty F_k\,dk$, and the reduction at 300 K is about 28\%.

\subsection{The real material and use of the correction}

A density of $10^{20}$ cm$^{-3}$ lies toward the high end of n-type doping in SiC, and a 4 nm cube contains roughly six thousand atoms. At fixed density, $\Delta E_0$ at 4 nm is $-4.9$ meV at 0 K and $-6.6$ meV at 600 K. The departure from linear screening is at least as important as the other effects sized here. Its first term moves the estimate by 4.1 meV in the local model and by 2.8 meV with the Lindhard response, while the full nonlinear local solution for $Z=1$ moves it by only about 1.7 meV, comparable with exchange. If the lattice ions are clamped, a smaller dielectric constant applies, say roughly 6.5. $\Delta E_0$ is unaffected, but in the local model $\Delta E_3$ scales as $C^{3/2}$ and rises to $4.1(10/6.5)^{3/2}\approx7.8$ meV, more than the magnitude of $\Delta E_0$. With the Lindhard response it rises only to 4.9 meV, slightly less than that magnitude. The band parameters matter at the level of 10--30\%: at 4 nm, a second set of three valleys 0.12 eV higher (roughly the case of the 4H polytype) changes $\Delta E_0$ from $-5.3$ to $-4.9$ meV, a mass of 0.35 changes it to $-6.0$ meV, and six valleys of mass 0.4 to $-3.8$ meV. Impurity bands and the discreteness of the few dopants in the cell are outside the model and have not been sized.

Where screening is linear, $\kappa L\gg1$, and the carrier number is fixed with a uniform compensating background, the correction is to add $Z^2/(2\Omega n')$. In a degenerate gas $L$ must also exceed the length over which temperature damps the Friedel oscillations, or an image error of either sign remains. Where screening is nonlinear but the clouds do not overlap, \eqref{thermo} supports extrapolation linear in $1/\Omega$ at fixed density and temperature. Applied to the linear-model sums at 4 and 5 nm, it leaves
\begin{equation}
\frac{125(-2.700)-64(-5.149)}{125-64}\ {\rm meV}=-0.13\ {\rm meV},
\end{equation}
a residue of the images. In the nonlinear local model with spherical cells of the same volumes, the residue is $-0.01$ meV for $Z=1$ but $-0.35$ meV for $Z=-1$, where terms beyond $1/\Omega$ are larger. Either procedure needs a converged $n'$. If only the wavevector of the band minimum is sampled in the 4 nm cell, the two lowest free-electron levels, for the isotropic mass used here, are separated by $b(2\pi/L)^2=0.235$ eV, nine times $kT$. The Brillouin zone must therefore be sampled finely enough to represent a continuous band. For meshes of $1^3$, $2^3$, $3^3$, $4^3$ and $6^3$ points centred on the minimum, the resulting $n'$ gives $\Delta E_0=-25.9$, $-4.81$, $-5.42$, $-5.35$ and $-5.33$ meV. An undoped insulating cell has no carriers and $\kappa=0$, and the leading error for a charged defect in it is the $1/L$ Madelung term.
